# Strain relaxation and the order of a ferroelectric transition

## Problem

A crystal has a mode of uniform amplitude \(Q\) that is coupled to a uniform strain \(\varepsilon\). Its energy per volume is

\[
F=\frac a2Q^2+\frac b4Q^4+\frac c6Q^6+\frac C2\varepsilon^2+g\varepsilon Q^2,\qquad a=a'(T-T_0),
\]

with \(a'\), \(c\) and \(C\) positive. The strain is measured from the undistorted crystal. The states \(Q\) and \(-Q\) are equivalent by symmetry and have the same strain, so the lowest coupling is linear in \(\varepsilon\) and quadratic in \(Q\). Fluctuations are neglected, \(Q\) keeps one axis, and the electrodes are short-circuited, so that no depolarizing field acts.

1. The strain is held fixed at every point (clamped crystal). For which \(b\) is the transition continuous?
2. The stress is zero (free crystal). Eliminate the strain and find for which \(b\) the transition is discontinuous.
3. Find the jump and its temperature for numbers typical of BaTiO3.

In question 3, \(Q\) is the polarization along a cube axis and \(\varepsilon\) the stretch along that axis, accompanied by a transverse contraction of \(0.4\,\varepsilon\). The free crystal stretches by \(\varepsilon=sQ^2\) with \(s=0.11\ \mathrm{m^4/C^2}\). The cubic stiffnesses are \(C_{11}=170\) GPa and \(C_{12}=80\) GPa. The other inputs are \(b=2.3\times10^9\ \mathrm{J\,m^5/C^4}\), \(c=1.7\times10^{10}\ \mathrm{J\,m^9/C^6}\), \(T_0=385\) K and a Curie constant of \(1.5\times10^5\) K, which gives \(a'=7.529\times10^5\ \mathrm{J\,m/(C^2\,K)}\). All of these are rough typical values.

**The constants \(C\) and \(g\).** The normal strains are \((e_1,e_2,e_3)=\varepsilon(-0.4,-0.4,1)\). The cubic elastic energy \(\tfrac12C_{11}(e_1^2+e_2^2+e_3^2)+C_{12}(e_1e_2+e_2e_3+e_3e_1)\) then equals \(C\varepsilon^2/2\) with

\[
C=1.32\,C_{11}+2(0.16-0.8)\,C_{12}=224.4-102.4=122.0\ \text{GPa}.
\]

Zero stress requires \(C\varepsilon+gQ^2=0\). The given stretch \(\varepsilon=sQ^2\) therefore fixes \(g=-sC=-1.342\times10^{10}\ \mathrm{J\,m/C^2}\).

## First estimate by scaling

A free strain grows until its elastic cost \(C\varepsilon^2\) is comparable with the coupling energy \(|g\varepsilon|Q^2\). This gives \(|\varepsilon|\sim|g|Q^2/C\) and an energy gain of order \(g^2Q^4/C\). The gain has the same power of \(Q\) as the term in \(b\), so relaxation competes with \(b\) at every small amplitude, and the order of the transition should change when \(b\) is some number of order one times \(g^2/C\).

Here

\[
\frac{g^2}{C}=\frac{(1.342\times10^{10})^2}{1.220\times10^{11}}=1.476\times10^9\ \mathrm{J\,m^5/C^4},
\]

and \(b\) is 1.56 times this. Scaling cannot decide a case so close to the border, because the answer depends on the unknown number.

If relaxation does win, the net quartic coefficient is negative, with a magnitude of at most order \(g^2/C\). Taking \(g^2/C\) itself and balancing the quartic term against the sixth-order term gives

\[
Q\sim\sqrt{\frac{g^2/C}{c}}\approx0.29\ \mathrm{C/m^2},\qquad
T-T_0\sim\frac{(g^2/C)^2}{a'c}\approx170\ \text{K}.
\]

## Exact solution within the model

### Fixed strain

Let the strain be held at \(\varepsilon_0\). The elastic energy is then a constant, and the coupling is quadratic in \(Q\):

\[
F=\frac C2\varepsilon_0^2+\frac{\tilde a}{2}Q^2+\frac b4Q^4+\frac c6Q^6,\qquad \tilde a=a+2g\varepsilon_0 .
\]

The factor 2 arises because \(g\varepsilon_0Q^2=(2g\varepsilon_0)Q^2/2\). The clamp moves the transition by \(-2g\varepsilon_0/a'\), which is 35.6 K for a held stretch of 0.1 %, and leaves \(b\) unchanged.

Take \(b\ge0\). For \(\tilde a\ge0\) no term in \(Q\) is negative and the minimum is at \(Q=0\). For \(\tilde a<0\) the condition \(\partial F/\partial Q=0\) with \(Q\neq0\) reads \(\tilde a+bQ^2+cQ^4=0\). The product of its two roots in \(Q^2\), \(\tilde a/c\), is negative, so one root is positive:

\[
Q^2=\frac{-b+\sqrt{b^2+4c|\tilde a|}}{2c}=\frac{2|\tilde a|}{b+\sqrt{b^2+4c|\tilde a|}} .
\]

\(F\) falls at small \(Q\) and rises at large \(Q\), so this single stationary point is the minimum. It tends to zero with \(|\tilde a|\), and the transition is continuous. For \(b>0\) it starts as \(Q^2\approx|\tilde a|/b\). In the example with \(\varepsilon_0=0\), \(Q\) is 0.572 uC/cm2 at 0.1 K below \(T_0\) and 0.286 uC/cm2 at 0.025 K below. A quarter of the distance gives half the amplitude, as the square root requires.

For \(b<0\) the clamped transition is itself discontinuous, by the argument given below for the free crystal. The answer to the first question is \(b\ge0\).

### Zero stress

Now the strain adjusts so that the stress \(\partial F/\partial\varepsilon=C\varepsilon+gQ^2\) vanishes, which gives \(\varepsilon=-gQ^2/C\). To see the energy gained, complete the square:

\[
\frac C2\varepsilon^2+g\varepsilon Q^2=\frac C2\left(\varepsilon+\frac{gQ^2}{C}\right)^2-\frac{g^2}{2C}Q^4 .
\]

Since \(C>0\), the minimum over \(\varepsilon\) makes the square vanish. The remainder joins the quartic term:

\[
\frac b4-\frac{g^2}{2C}=\frac14\left(b-\frac{2g^2}{C}\right)\equiv\frac{b_*}{4},\qquad b_*=b-\frac{2g^2}{C}.
\]

The coefficients \(a\) and \(c\) are unchanged. The sign of \(g\) decides whether the crystal stretches or shrinks, but \(b_*\) contains \(g^2\), so relaxation lowers the quartic coefficient in both cases.

If \(b_*\ge0\), the argument for the clamped crystal applies with \(b_*\) in place of \(b\), and the free transition is continuous. At the border \(b_*=0\) the condition \(a+cQ^4=0\) gives \(Q=(|a|/c)^{1/4}\), a steeper but still continuous onset. This is a tricritical point.

If \(b_*<0\), write \(q=Q^2\), take out the factor \(q/2\), and complete the square in \(q\):

\[
F=\frac q2\left[a-\frac{|b_*|}{2}q+\frac c3q^2\right]
=\frac q2\left[\frac c3\left(q-\frac{3|b_*|}{4c}\right)^2+a-\frac{3b_*^2}{16c}\right].
\]

For \(a>3b_*^2/(16c)\) the bracket is positive for every \(q\), so \(Q=0\) has the lowest energy. When \(a\) is slightly smaller, \(F\) is negative in a narrow interval around \(q=3|b_*|/(4c)\), and the minimum must lie in it. As \(a\) approaches the limit from below, the interval shrinks to that point and not to \(q=0\). The equilibrium amplitude therefore jumps between zero and

\[
Q_t=\sqrt{\frac{3|b_*|}{4c}}\qquad\text{at}\qquad a_t=\frac{3b_*^2}{16c}.
\]

The free transition is discontinuous when \(b<2g^2/C\). Together with the first answer, a transition that is continuous when clamped becomes discontinuous when stress-free for

\[
0\le b<\frac{2g^2}{C}.
\]

### Numbers for the example

The threshold is \(2g^2/C=2.952\times10^9\ \mathrm{J\,m^5/C^4}\), so

\[
b_*=(2.300-2.952)\times10^9=-0.652\times10^9\ \mathrm{J\,m^5/C^4}.
\]

The free transition is discontinuous, with

\[
Q_t=\sqrt{\frac{0.75\times0.652\times10^9}{1.7\times10^{10}}}=0.170\ \mathrm{C/m^2}=17.0\ \text{uC/cm2},
\]
\[
T_t-T_0=\frac{3(0.652\times10^9)^2}{16\times1.7\times10^{10}\times7.529\times10^5}=6.2\ \text{K},
\]

so \(T_t=391.2\) K. The stretch jumps by \(sQ_t^2=0.32\,\%\). As a test, the original energy was minimized numerically over \(Q\) and \(\varepsilon\) together. It gave 16.97 uC/cm2 at 0.01 K below \(T_t\) and zero at 0.01 K above.

At a minimum the derivatives with respect to \(Q\) and \(\varepsilon\) vanish, so temperature enters through \(a\) alone. The entropy carried by the order is \(-\partial F/\partial T=-a'Q^2/2\), and the latent heat is \(T_ta'Q_t^2/2=4.2\ \mathrm{J/cm^3}\).

The ordered state does not vanish at \(T_t\). Its stationarity condition \(a-|b_*|q+cq^2=0\) has real roots up to \(a=b_*^2/(4c)\), which is 8.3 K above \(T_0\). The disordered state has curvature \(a\) at \(Q=0\) and survives on cooling to \(T_0\). These limits bound the thermal hysteresis of a uniform crystal; nucleation can end it sooner.

## Comparison of the two

Scaling found the right combination \(g^2/C\), and the solution supplies the number 2. With \(b=1.56\,g^2/C\), that number settles the question.

The estimated polarization, 29 uC/cm2, is 1.7 times the solved one. The estimated shift, 170 K, is 27 times too large. The difference has two sources. First, \(b\) and the relaxation nearly cancel: \(|b_*|\) is 0.44 of \(g^2/C\), and the shift contains its square, 0.195. Second, the solution has the factor \(3/16\). Their product is 0.0366, and \(170\ \text{K}\times0.0366=6.2\) K. The polarization contains the square root of \(|b_*|\) and suffers less: \(\sqrt{0.75\times0.442}=0.58\).

The same cancellation makes the result sensitive to the inputs. With \(b\) and \(C\) fixed, a 5 % larger \(|g|\) increases \(|b_*|\) by 46 % and so about doubles the shift. A \(|g|\) smaller by 12 % brings \(b_*\) to zero and removes the jump.

## What the clamp must hold

In the clamped ordered state \(a+2g\varepsilon+bq+cq^2=0\). Differentiating at fixed temperature gives \(dq/d\varepsilon=-2g/(b+2cq)\). The stress \(\sigma=C\varepsilon+gq\) then has the slope

\[
\frac{d\sigma}{d\varepsilon}=C-\frac{2g^2}{b+2cq}.
\]

For \(b>0\), \(q\to0\) just below the transition, and this relaxed stiffness is negative when \(0<b<2g^2/C\), the same upper bound as before. In the example it is \(122.0-156.6=-34.6\) GPa.

A negative slope means that the energy is a concave function of strain. If half of the crystal is stretched by a small extra \(\delta\) and the other half by \(-\delta\), the mean strain is unchanged and the mean energy falls by \(|d\sigma/d\varepsilon|\,\delta^2/2\), apart from the cost of walls, of misfit between the parts and of any polarization charge on their boundaries. The continuous clamped transition was derived for a strain held at every point. If only the mean strain is fixed, these costs decide whether the crystal splits. The energies of misfit and of boundary charge can grow with the volume, as the gain does, and together they may then prevent it.

## A film: one strain free

A film on a thick substrate is held in its plane and free along its normal. Let the polarization lie along the normal. The strains \(e_1\) and \(e_2\) are fixed and change \(a\) but not \(b\), while \(e_3\) relaxes with stiffness \(C_{11}\). Its coupling \(g_3\) follows from the stress-free strains \(sQ^2(-0.4,-0.4,1)\), for which the normal stress must vanish:

\[
g_3=-s\,(C_{11}-0.8\,C_{12})=-0.11\times106\ \text{GPa}=-1.166\times10^{10}\ \mathrm{J\,m/C^2}.
\]

Completing the square as before gives

\[
b_{\text{film}}=b-\frac{2g_3^2}{C_{11}}=(2.30-1.60)\times10^9=0.70\times10^9\ \mathrm{J\,m^5/C^4}.
\]

This is positive. With the same material constants, and with \(b\) independent of temperature, the model makes the free crystal discontinuous and the film continuous.

## An applied field

A field \(E\) adds \(-EQ\) to the energy, so that in the free crystal \(E=aQ-|b_*|Q^3+cQ^5\). Two states can coexist at one positive field only if this curve has a falling part. Its slope \(a-3|b_*|q+5cq^2\) is smallest at \(q=3|b_*|/(10c)\), where it equals \(a-9b_*^2/(20c)\). The jump therefore ends at \(a=9b_*^2/(20c)\), which is 15 K above \(T_0\), and at the field

\[
E_e=Q\,\frac{b_*^2}{c}\left(\frac9{20}-\frac3{10}+\frac9{100}\right)=\frac{6b_*^2}{25c}\sqrt{\frac{3|b_*|}{10c}}=0.0064\ \text{MV/cm}.
\]

A capacitor 100 nm thick at 1 V works at 0.1 MV/cm, about 16 times this field. At that bias the model has no jump with temperature, even for a free crystal.

## The model beside real BaTiO3

Bulk BaTiO3 does change discontinuously from cubic to tetragonal, at roughly 400 K. The model's 391 K is no prediction of this, since \(T_0\) was an input. At 300 K the model gives 28.9 uC/cm2 for the free crystal, against a real value of roughly 25, and 15.4 uC/cm2 for the clamped one. Thin-film capacitors break the assumption of zero stress, and for the film above this moves the quartic coefficient from \(-0.65\) to \(+0.70\) in units of \(10^9\ \mathrm{J\,m^5/C^4}\).

Other neglected effects can be sized with further rough values. If \(b\) is \(2.3\times10^9\) at \(T_0\) and rises by \(2\times10^7\ \mathrm{J\,m^5/C^4}\) per kelvin, \(|b_*|\) falls by 3.1 % of its value for each kelvin above \(T_0\). The shift \(x\) in kelvin then obeys \(x=6.23\,(1-0.031x)^2\), which gives 4.6 K instead of 6.2 K. The drift also adds a term to the entropy, and the latent heat becomes 4.8 instead of 4.2 J/cm3. Extended down to 300 K with \(c\) unchanged, the same drift would raise the polarization of the free crystal from 28.9 to 40 uC/cm2. The closeness to the real value at 300 K is therefore no test of the model. The drift also matters for the film. A held stretch of 0.1 % along both in-plane axes lowers its transition by about 41 K, where \(b\) is smaller by \(0.8\times10^9\ \mathrm{J\,m^5/C^4}\). This makes \(b_{\text{film}}\) slightly negative and the transition discontinuous, as long as the polarization is kept along the normal. With the same constants such a stretch favours polarization in the plane, which would set in first, about 31 K above \(T_0\). An equal compression raises the transition along the normal by 41 K and leaves it continuous. A third-order stiffness ten times \(C\) changes \(c\), and with it the shift, by about 10 %. For a gradient coefficient of \(10^{-10}\ \mathrm{J\,m^3/C^2}\), and without the field of bound charges, the correlation length of the disordered state at the transition is 4.6 nm, and the correlation of polarization fluctuations at that distance is about 1 % of \(Q_t^2\). The field of bound charges, which the electrodes do not remove for non-uniform fluctuations, makes this correlation strongly anisotropic. For a background permittivity between 1 and 100, the correlation at that distance almost vanishes across the polar axis, while along the axis it rises by 20 to 33 %, to about 1.5 % of \(Q_t^2\). Domains and other polarization axes are left out, and the latter could change which ordered state a clamped crystal chooses. The inputs and the main results are listed in the numerical output.

## Values computed for the example and the checks

```
C11, C12 (rough inputs): 170, 80 GPa
stretch per Q^2 (rough input): 0.11 m^4/C^2
contraction / stretch (rough input): 0.4
Curie constant (rough input): 1.50e+05 K
T0 (rough input): 385 K
b clamped (rough input): 2.30e+09 J m^5/C^4
c (rough input): 1.70e+10 J m^9/C^6
a_slope: 7.529e+05 J m/(C^2 K)
C of strain pattern: 122.0 GPa
g: -1.3420e+10 J m/C^2
threshold 2g^2/C: 2.9524e+09 J m^5/C^4
b stress-free: -6.5240e+08 J m^5/C^4
|g| at which b stress-free vanishes: 1.1845e+10 J m/C^2
a at free transition: 4.694e+06 J m/C^2
free transition above T0: 6.23 K
free transition temperature: 391.23 K
polarization jump: 0.1697 C/m^2 = 16.97 uC/cm2
strain jump: 0.317 %
latent heat: 4.24 J/cm3
joint minimum 0.01 K below: Q = 16.97 uC/cm2
joint minimum 0.01 K above: Q = 0.00 uC/cm2
heating limit above T0: 8.31 K
clamped Q 0.1 K below T0: 0.572 uC/cm2
clamped Q 0.025 K below T0: 0.286 uC/cm2
clamped shift for held strain 0.1 %: 35.6 K
relaxed stiffness at clamped onset: -34.6 GPa
film coupling to normal strain: -1.166e+10 J m/C^2
b of film free along normal: 7.005e+08 J m^5/C^4
end-point temperature above T0: 14.96 K
end-point polarization: 10.73 uC/cm2
end-point field: 0.00645 MV/cm
working voltage, thickness: 1 V, 100 nm
working field: 0.100 MV/cm
working field / end-point field: 15.5
free Q at 300 K: 28.9 uC/cm2
free strain at 300 K: 0.92 %
clamped Q at 300 K: 15.4 uC/cm2
5% larger |g|: change of b_free / |b_free| = 46 %
drift of b (rough input): 2.0e+07 J m^5/(C^4 K)
drift of b from T0 to transition / |b_free|: 19 %
third-order stiffness / C (rough input): 10
third-order elasticity, change of c / c: 10 %
gradient coefficient (rough input): 1.0e-10 J m^3/C^2
correlation length at free transition: 4.6 nm
fluctuation correlation at that range / Q_jump^2: 1.2 %
```
